# Specular Electron Reflectivity during Layer Filling: Coverage-Scaled Potentials and Flux Balance: verification in Python

```python
"""One-beam electron reflectivity of a crystal during filling of its top layer.

Result under test: psi'' + [K^2 + U(z)] psi = 0 with
U(z) = sum_{n>=0} u(z+n d) + theta u(z-d), solved by slice matrices and a
Bloch wave in the bulk, gives R with |R|^2 + T = 1 if absorption is zero.
K: normal wavenumber in vacuum; d: layer spacing; theta: coverage;
u = (2 gamma m/hbar^2)(1+i alpha) v; v: depth of the planar-averaged potential
energy of a full layer; alpha: absorption ratio; R: reflected amplitude for
incident exp(-iKz); T: normalized flux entering the bulk. Vacuum is at large z.
Lengths are in nm and energies in eV, except atomic integrals (atomic units).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from pyscf import gto, scf

# Rough hBN geometry and chosen beam parameters
a_lat, d = 0.250, 0.333
beam_energy, work_angle, alpha0 = 15000.0, 1.3, 0.1
bohr = sc.physical_constants["Bohr radius"][0] * 1e9
hartree = sc.physical_constants["Hartree energy in eV"][0]
hbar_c = sc.hbar * sc.c / sc.e * 1e9
rest = sc.m_e * sc.c**2 / sc.e
gamma = 1 + beam_energy / rest
k = np.sqrt(beam_energy**2 + 2 * beam_energy * rest) / hbar_c
to_U = 2 * gamma * rest / hbar_c**2
area = np.sqrt(3) / 2 * a_lat**2
area_au = area / bohr**2


def normal_k(angle_deg):
    return k * np.sin(np.radians(angle_deg))


# ---- model atomic densities and the layer potential ----
# Spherically averaged, spin-restricted atoms in a finite basis; V0, the gap
# position and the intensities depend noticeably on this choice.
x, w = np.polynomial.legendre.leggauss(160)
x = (x + 1) / 2
t = 16 * x**2
dt = 16 * x * w


class Atom:
    def __init__(self, symbol, charge, spin):
        self.Z = charge
        self.mol = gto.M(atom=symbol + " 0 0 0", basis="cc-pvtz",
                         spin=spin, verbose=0)
        self.dm = np.asarray(scf.hf.init_guess_by_atom(self.mol))
        self.n_t = self.density(t)
        self.r2 = 4 * np.pi * np.sum(dt * t**4 * self.n_t)

    def density(self, r, direction=(0.0, 0.0, 1.0)):
        r = np.asarray(r)
        points = r.reshape(-1, 1) * np.array(direction)
        ao = self.mol.eval_gto("GTOval_sph", points)
        return np.sum((ao @ self.dm) * ao, axis=1).reshape(r.shape)

    def coulomb(self, r):
        with self.mol.with_rinv_origin((0.0, 0.0, float(r))):
            electrons = np.sum(self.dm * self.mol.intor("int1e_rinv"))
        return self.Z / r - electrons

    def form_factor(self, g):
        g = np.asarray(g)[..., None]
        return 4 * np.pi * np.sum(
            dt * t**2 * self.n_t * np.sinc(g * t / np.pi), axis=-1)


def planar_integral(atom, z):
    r = np.asarray(z)[..., None] + t
    return 4 * np.pi**2 * np.sum(dt * atom.density(r) * r * t**2, axis=-1)


boron, nitrogen = Atom("B", 5, 1), Atom("N", 7, 3)
planar_error = 0.0
for atom in (boron, nitrogen):
    assert abs(4*np.pi*np.sum(dt * t**2 * atom.n_t) - atom.Z) < 1e-5
    diagonal = np.ones(3) / np.sqrt(3)
    assert np.allclose(atom.n_t, atom.density(t, diagonal), atol=1e-7)
    for z_test in (0.2, 1.5):
        lateral = 2 * np.pi * sum(
            weight * (z_test + s) * atom.coulomb(z_test + s)
            for s, weight in zip(t, dt))
        formula = float(planar_integral(atom, np.array(z_test)))
        planar_error = max(planar_error, abs(lateral / formula - 1))
assert planar_error < 1e-4

reach = 3 * d
knots = reach * np.linspace(0, 1, 500)**2
v_knots = hartree / area_au * (
    planar_integral(boron, knots / bohr)
    + planar_integral(nitrogen, knots / bohr))
spline = CubicSpline(knots, v_knots)


def layer_potential(z):
    distance = np.abs(z)
    return np.where(distance < reach, spline(np.minimum(distance, reach)), 0.0)


V0 = 2 * float(spline.integrate(0, reach)) / d
V0_moment = (2 * np.pi / 3 * (boron.r2 + nitrogen.r2)
             / (area_au * d / bohr) * hartree)
assert abs(V0 / V0_moment - 1) < 1e-4


# ---- reflectivity by slices ----
def reflect(K, theta, alpha, slices=200, potential=layer_potential):
    """Return R, bulk flux, absorbed flux, dR/dtheta and the bulk trace."""
    K, theta = np.broadcast_arrays(np.atleast_1d(K), np.atleast_1d(theta))
    h = d / slices
    strength = to_U * (1 + 1j * alpha)

    def midpoints(first, last):
        return first * d + h * (np.arange((last - first) * slices) + 0.5)

    def substrate(z):
        return strength * sum(potential(z + n * d) for n in range(9))

    def advance(f, df, U):
        q = np.sqrt(K**2 + U + 0j)
        c, s = np.cos(q * h), np.sin(q * h) / q
        return c * f + s * df, c * df - q**2 * s * f

    one, zero = np.ones(K.shape, complex), np.zeros(K.shape, complex)
    f, df = np.array([one, zero]), np.array([zero, one])
    for U in substrate(midpoints(-4, -3)):
        f, df = advance(f, df, U)
    half = (f[0] + df[1]) / 2
    root = np.sqrt(half**2 - 1 + 0j)
    first, second = half + root, half - root
    growth = np.abs(first) - np.abs(second)
    flux = np.imag(np.conj(f[1]) * (first - f[0]))
    choose_first = np.where(np.abs(growth) > 1e-10, growth > 0, flux < 0)
    eigenvalue = np.where(choose_first, first, second)
    psi, dpsi = f[1], eigenvalue - f[0]
    bulk_flux = -np.imag(np.conj(psi) * dpsi)

    absorbed, overlap = np.zeros(K.shape), np.zeros(K.shape, complex)
    z = midpoints(-3, 4)
    for U_sub, u_new in zip(substrate(z), strength * potential(z - d)):
        U = U_sub + theta * u_new
        new, dnew = advance(psi, dpsi, U)
        absorbed += h * np.imag(U) * (np.abs(psi)**2 + np.abs(new)**2) / 2
        overlap += h * u_new * (psi**2 + new**2) / 2
        psi, dpsi = new, dnew
    top = 4 * d
    incident = (psi - dpsi / (1j * K)) / 2 * np.exp(1j * K * top)
    reflected = (psi + dpsi / (1j * K)) / 2 * np.exp(-1j * K * top)
    norm = K * np.abs(incident)**2
    slope = 1j / (2 * K) * overlap / incident**2
    return (reflected / incident, bulk_flux / norm, absorbed / norm,
            slope, 2 * half)


def reflect_ode(K, theta, alpha, layers=30):
    """Thick crystal by an adaptive solver, without any Bloch condition."""
    planes = -d * np.arange(layers + 4)
    strength = to_U * (1 + 1j * alpha)

    def rhs(z, y):
        v = np.sum(layer_potential(z - planes))
        v += theta * layer_potential(z - d)
        return [y[1], -(K**2 + strength * v) * y[0]]

    y = np.array([1.0, -1j * np.sqrt(K**2 + strength * V0)], complex)
    for cell in range(-layers, 4):
        y = solve_ivp(rhs, (cell * d, (cell + 1) * d), y, method="DOP853",
                      rtol=1e-9, atol=1e-10).y[:, -1]
    down, up = y[0] - y[1] / (1j * K), y[0] + y[1] / (1j * K)
    return up / down * np.exp(-2j * K * 4 * d)


K0 = normal_k(work_angle)
R_ode = reflect_ode(K0, 0.4, alpha0)
R_100 = reflect(K0, 0.4, alpha0, slices=100)[0][0]
R_200, T_200, A_200, slope_200, _ = [q[0] for q in reflect(K0, 0.4, alpha0)]
err_100, err_200 = abs(R_100 - R_ode), abs(R_200 - R_ode)
assert err_200 < 1e-3
assert 3.5 < err_100 / err_200 < 4.5
balance = abs(R_200)**2 + T_200 + A_200
assert abs(balance - 1) < 1e-3

step = 1e-3
R_pair = reflect(K0, np.array([0.4 - step, 0.4 + step]), alpha0)[0]
slope_fd = (R_pair[1] - R_pair[0]) / (2 * step)
assert abs(slope_fd - slope_200) < 5e-3 * abs(slope_fd)

# Flux without absorption, over many angles and coverages
angle_grid, theta_grid = np.meshgrid(np.linspace(0.6, 3.0, 49),
                                     np.linspace(0, 1, 5))
R_f, T_f, _, _, _ = reflect(normal_k(angle_grid.ravel()),
                            theta_grid.ravel(), 0.0)
flux_defect = np.max(np.abs(np.abs(R_f)**2 + T_f - 1))
assert flux_defect < 1e-8
R_free, T_free, _, _, _ = [q[0] for q in reflect(K0, 0.4, 0.0)]
assert T_free > 0
R_limit = reflect(K0, 0.4, 1e-6)[0][0]
assert abs(R_limit - R_free) < 1e-4
R_coarse, T_coarse, _, _, _ = [q[0] for q in reflect(K0, 0.4, 0.0, slices=10)]
coarse_defect = abs(abs(R_coarse)**2 + T_coarse - 1)
assert coarse_defect < 1e-10 and abs(R_coarse - R_free) > 1e-4

# A bulk gap: only the phase may change when absorption is zero
scan = np.linspace(1.35, 2.5, 231)
trace = np.real(reflect(normal_k(scan), 0.0, 0.0)[4])
gap = np.flatnonzero(np.abs(trace) > 2)
assert len(gap) > 2 and np.all(np.diff(gap) == 1)
gap_angle = scan[gap[np.argmax(np.abs(trace[gap]))]]
coverage = np.linspace(0, 1, 101)
R_gap = reflect(normal_k(gap_angle), coverage, 0.0)[0]
assert np.max(np.abs(np.abs(R_gap)**2 - 1)) < 1e-8
assert np.max(np.abs(R_gap - R_gap[0])) > 0.01
I_gap_abs = np.abs(reflect(normal_k(gap_angle), coverage, alpha0)[0])**2

# Growth curve, translation by one layer, and the wide-island limit
R_curve, _, _, slope_curve, _ = reflect(K0, coverage, alpha0)
I_curve = np.abs(R_curve)**2
R_start, R_full = R_curve[0], R_curve[-1]
assert abs(R_full - R_start * np.exp(-2j * K0 * d)) < 1e-7
initial_slope = 2 * np.real(np.conj(R_start) * slope_curve[0])
I_island = np.abs((1 - coverage) * R_start + coverage * R_full)**2
local_mean = (1 - coverage) * I_curve[0] + coverage * I_curve[-1]
diffuse = 4*coverage*(1-coverage) * np.sin(K0*d)**2 * I_curve[0]
assert np.allclose(local_mean - I_island, diffuse, atol=1e-7)

# ---- model variants and lateral-beam weights ----
rms = 0.015
xh, wh = np.polynomial.hermite.hermgauss(40)


def thermal_potential(z):
    shifted = np.asarray(z)[..., None] + np.sqrt(2) * rms * xh
    return np.sum(wh * layer_potential(shifted), axis=-1) / np.sqrt(np.pi)


def weaker_potential(z):
    return 0.9 * layer_potential(z)


ends = np.array([0.0, 0.5])
variants = [("thermal rms 0.015 nm", alpha0, thermal_potential),
            ("potential x 0.9", alpha0, weaker_potential),
            ("alpha = 0.05", 0.05, layer_potential),
            ("alpha = 0.20", 0.20, layer_potential)]
variant_results = [(name, np.abs(reflect(K0, ends, al, potential=p)[0])**2)
                   for name, al, p in variants]

# Lateral beams in the depth-averaged potential of one layer repeated unchanged,
# by diagonalization. The non-specular weights do not measure the error of the
# one-beam |R|^2: with the beam along a lattice vector (azimuth 0), lattice beams
# kept through all layers raise the bare-surface |R|^2 from 0.0007 to about 0.05.
b1 = 2 * np.pi / a_lat * np.array([1, -1 / np.sqrt(3)])
b2 = 2 * np.pi / a_lat * np.array([0, 2 / np.sqrt(3)])


def lateral_coefficient(g_nm, phase):
    g = g_nm * bohr
    charge = (boron.Z - boron.form_factor(g)
              + (nitrogen.Z - nitrogen.form_factor(g)) * phase)
    return 4 * np.pi * charge / (area_au * d / bohr * g**2) * hartree


small_g = lateral_coefficient(np.array(0.02 / bohr), 1.0)
assert abs(small_g / V0 - 1) < 5e-3
table = np.zeros((21, 21), complex)
for i in range(-10, 11):
    for j in range(-10, 11):
        if i == 0 and j == 0:
            table[10, 10] = V0
        else:
            g_len = np.linalg.norm(i * b1 + j * b2)
            phase = np.exp(-2j * np.pi * (i + j) / 3)
            table[i + 10, j + 10] = lateral_coefficient(g_len, phase)
hk = np.array([(i, j) for i in range(-5, 6) for j in range(-5, 6)])
difference = hk[:, None, :] - hk[None, :, :] + 10
coupling = to_U * table[difference[..., 0], difference[..., 1]]
assert np.allclose(coupling, coupling.conj().T)
g_vectors = hk[:, :1] * b1 + hk[:, 1:] * b2
origin = int(np.flatnonzero(np.all(hk == 0, axis=1))[0])


def specular_weight(azimuth):
    phi = np.radians(azimuth)
    parallel = (k * np.cos(np.radians(work_angle))
                * np.array([np.cos(phi), np.sin(phi)]))
    normal_sq = k**2 - np.sum((parallel + g_vectors)**2, axis=1)
    values, vectors = np.linalg.eigh(np.diag(normal_sq) + coupling)
    weights = np.abs(vectors[origin])**2
    best = np.argmax(weights)
    return weights[best], (values[best] - K0**2) / to_U - V0


azimuths = np.arange(0, 31)
beam_data = np.array([specular_weight(az) for az in azimuths])
best_az = int(np.argmax(beam_data[:, 0]))
assert beam_data[best_az, 0] > beam_data[0, 0]

# ---- printed results ----
print(f"hBN rough a, d: {a_lat:.3f}, {d:.3f} nm; area {area:.5f} nm^2")
print(f"beam energy {beam_energy/1000:.1f} keV; gamma {gamma:.5f}")
print(f"k {k:.2f} nm^-1; 2 gamma m/hbar^2 {to_U:.3f} nm^-2/eV")
print(f"<r^2> summed over electrons: B {boron.r2:.3f}, "
      f"N {nitrogen.r2:.3f} bohr^2")
print(f"layer potential depth at plane {layer_potential(0.0):.2f} eV")
print(f"layer potential depth at d/2 {layer_potential(d/2):.3f} eV")
print(f"mean inner potential: integral {V0:.3f}, moment {V0_moment:.3f} eV")
print(f"planar-average largest relative error {planar_error:.1e}")
print(f"working angle {work_angle:.2f} deg; K {K0:.3f} nm^-1")
print(f"K d/pi {K0*d/np.pi:.4f}; alpha {alpha0:.2f}; "
      f"mean absorption {alpha0*V0:.3f} eV")
print(f"theta=0.4: R slices {R_200.real:.6f} {R_200.imag:+.6f}i")
print(f"theta=0.4: R ODE    {R_ode.real:.6f} {R_ode.imag:+.6f}i")
print(f"error, 100 and 200 slices/layer: {err_100:.2e}, {err_200:.2e}")
print(f"with absorption, theta=0.4: |R|^2 {abs(R_200)**2:.6f}")
print(f"  flux to deeper bulk {T_200:.6f}; absorbed above it {A_200:.6f}")
print(f"  sum of the three {balance:.6f}")
print(f"alpha=0, theta=0.4: |R|^2 {abs(R_free)**2:.6f}, T {T_free:.6f}")
print(f"alpha=0 largest flux defect on grid {flux_defect:.1e}")
print(f"10 slices/layer: |R|^2 {abs(R_coarse)**2:.6f}, "
      f"flux defect {coarse_defect:.1e}")
print(f"  amplitude error of coarse R {abs(R_coarse-R_free):.2e}")
print(f"bulk gap {scan[gap[0]]:.3f} to {scan[gap[-1]]:.3f} deg; "
      f"test at {gap_angle:.3f} deg")
print(f"gap, alpha=0: |R|^2 min {np.min(np.abs(R_gap)**2):.8f}")
print(f"gap, alpha=0.1: |R|^2 min {I_gap_abs.min():.5f}, "
      f"max {I_gap_abs.max():.5f}")
print("theta, |R|^2 mean potential, |R|^2 wide islands (working angle)")
for index in (0, 25, 50, 75, 100):
    print(f"  {coverage[index]:.2f}  {I_curve[index]:.6f}  "
          f"{I_island[index]:.6f}")
print(f"initial d|R|^2/dtheta {initial_slope:.6f}")
print(f"dR/dtheta at 0.4: integral {slope_200:.5f}, "
      f"difference {slope_fd:.5f}")
print("angle(deg), |R|^2 at 0, min @ theta, max @ theta")
for angle in (1.0, 1.3, 1.6, 1.9, 2.2, 2.5):
    I = np.abs(reflect(normal_k(angle), coverage, alpha0)[0])**2
    lo, hi = np.argmin(I), np.argmax(I)
    print(f"  {angle:.1f}  {I[0]:.6f}  {I[lo]:.6f} @ {coverage[lo]:.2f}"
          f"  {I[hi]:.6f} @ {coverage[hi]:.2f}")
print(f"wide-island diffuse intensity at theta=0.5: {diffuse[50]:.6f}")
print(f"path along surface per layer height "
      f"{d/np.tan(np.radians(work_angle)):.2f} nm")
print(f"island length scale along the beam 2k/U0 {2*k/(to_U*V0):.2f} nm")
print("variant: |R|^2 at theta=0 and theta=0.5")
for name, values in variant_results:
    print(f"  {name}: {values[0]:.6f}, {values[1]:.6f}")
print(f"non-specular weight at azimuth 0 deg {1-beam_data[0,0]:.2e}")
print(f"least non-specular weight {1-beam_data[best_az,0]:.2e} "
      f"at {azimuths[best_az]} deg")
print(f"inner-potential shift there {beam_data[best_az,1]:.4f} eV")
print("all tests passed")
```

Running it gives:

```
hBN rough a, d: 0.250, 0.333 nm; area 0.05413 nm^2
beam energy 15.0 keV; gamma 1.02935
k 632.05 nm^-1; 2 gamma m/hbar^2 27.017 nm^-2/eV
<r^2> summed over electrons: B 18.559, N 13.507 bohr^2
layer potential depth at plane 66.21 eV
layer potential depth at d/2 0.803 eV
mean inner potential: integral 15.025, moment 15.025 eV
planar-average largest relative error 3.5e-14
working angle 1.30 deg; K 14.339 nm^-1
K d/pi 1.5199; alpha 0.10; mean absorption 1.502 eV
theta=0.4: R slices 0.197624 -0.051278i
theta=0.4: R ODE    0.197789 -0.051210i
error, 100 and 200 slices/layer: 7.15e-04, 1.78e-04
with absorption, theta=0.4: |R|^2 0.041685
  flux to deeper bulk 0.152374; absorbed above it 0.805985
  sum of the three 1.000045
alpha=0, theta=0.4: |R|^2 0.051130, T 0.948870
alpha=0 largest flux defect on grid 3.9e-14
10 slices/layer: |R|^2 0.026370, flux defect 6.7e-16
  amplitude error of coarse R 8.39e-02
bulk gap 1.890 to 1.950 deg; test at 1.920 deg
gap, alpha=0: |R|^2 min 1.00000000
gap, alpha=0.1: |R|^2 min 0.03308, max 0.06428
theta, |R|^2 mean potential, |R|^2 wide islands (working angle)
  0.00  0.000681  0.000681
  0.25  0.054386  0.000172
  0.50  0.027707  0.000003
  0.75  0.005401  0.000172
  1.00  0.000681  0.000681
initial d|R|^2/dtheta 0.108484
dR/dtheta at 0.4: integral -0.18847+0.60904j, difference -0.18816+0.60894j
angle(deg), |R|^2 at 0, min @ theta, max @ theta
  1.0  0.000408  0.000408 @ 1.00  0.090525 @ 0.24
  1.3  0.000681  0.000681 @ 1.00  0.054386 @ 0.25
  1.6  0.002611  0.002611 @ 1.00  0.020235 @ 0.25
  1.9  0.046867  0.022297 @ 0.14  0.053358 @ 0.68
  2.2  0.003675  0.003675 @ 0.00  0.018293 @ 0.31
  2.5  0.001894  0.001892 @ 0.98  0.004506 @ 0.29
wide-island diffuse intensity at theta=0.5: 0.000678
path along surface per layer height 14.67 nm
island length scale along the beam 2k/U0 3.11 nm
variant: |R|^2 at theta=0 and theta=0.5
  thermal rms 0.015 nm: 0.000224, 0.012566
  potential x 0.9: 0.001237, 0.036360
  alpha = 0.05: 0.000780, 0.031148
  alpha = 0.20: 0.000375, 0.022372
non-specular weight at azimuth 0 deg 2.11e-02
least non-specular weight 3.79e-04 at 20 deg
inner-potential shift there -0.0167 eV
all tests passed
```
